# Equivalent peak-temperature time of a wafer surface after a square flash: a program that tests the result

```python
# Result under test: after a square flash pulse the surface cools as
# T(s) = Tp - B sqrt(s), and for a rate ~ exp(-Ea/kT) the cooling branch counts
# as a time 2 [k Tp^2/(Ea B)]^2 at the peak temperature Tp (leading order).
# s: time after switch-off; T0: base temperature; PULSE: pulse length;
# theta = k Tp^2/Ea; eps = theta/Tp; eta = theta/(Tp-T0).
# SI units inside, except energies in eV and dopant data in cm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid

KB = const.k / const.e
T0, TP, PULSE = 1000.0, 1600.0, 1.0e-3
EA, D0 = 3.5, 1.0                      # rough boron-in-silicon values, eV, cm2/s
KAPPA, RHOC, THICK = 25.0, 2.2e6, 775e-6   # rough hot-silicon values
DT = TP - T0
B = DT / np.sqrt(PULSE)
WINDOW = 5 * PULSE
FLUX = DT * np.sqrt(np.pi * KAPPA * RHOC / PULSE) / 2
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(80)


def weight(temperature, energy=EA):
    return np.exp(-energy / KB * (1 / temperature - 1 / TP))


def equivalent_time(law, energy, end, scale):
    """Quadrature of the Arrhenius weight over time = r^2, in panels of r."""
    last = np.sqrt(end)
    edges = np.array([0, 1, 2, 4, 8, 16, 32, 64]) * scale
    edges = np.unique(np.append(np.minimum(edges, last), last))
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        r = (low + high) / 2 + (high - low) / 2 * GAUSS_X
        total += (high - low) / 2 * np.sum(
            GAUSS_W * 2 * r * weight(law(r**2), energy))
    return total


def root_law(s):
    return TP - B * np.sqrt(s)


def half_space(s):
    return T0 + B * (np.sqrt(PULSE + s) - np.sqrt(s))


def heating_back(t):
    """Temperature a time t before switch-off."""
    return T0 + B * np.sqrt(np.maximum(PULSE - t, 0))


def branches(energy):
    theta = KB * TP**2 / energy
    root = equivalent_time(root_law, energy, WINDOW, theta / B)
    cool = equivalent_time(half_space, energy, WINDOW, theta / B)
    heat = equivalent_time(heating_back, energy, PULSE,
                           np.sqrt(2 * theta / DT * PULSE))
    return theta, 2 * (theta / B)**2, root, cool, heat


# Basic integral and the diffusion time change, symbolically
a, x, t, tau0 = sp.symbols("a x t tau0", positive=True)
basic = sp.integrate(2 * x * sp.exp(-a * x), (x, 0, sp.oo))
assert sp.simplify(basic - 2 / a**2) == 0
tau = sp.Function("tau")(t)
profile = sp.exp(-x**2 / (4 * tau)) / sp.sqrt(4 * sp.pi * tau)
residual = sp.diff(profile, t) - sp.diff(tau, t) * sp.diff(profile, x, 2)
assert sp.simplify(residual) == 0
gauss = sp.exp(-x**2 / (4 * tau0)) / sp.sqrt(4 * sp.pi * tau0)
variance = 2 * sp.integrate(x**2 * gauss, (x, 0, sp.oo))
assert sp.simplify(variance - 2 * tau0) == 0

# Orders of the expansion: doubling Ea must quarter each remainder
remainders = []
for factor in (32, 64):
    th, lead_f, root_f, cool_f, heat_f = branches(EA * factor)
    eps_f, eta_f = th / TP, th / DT
    heat_lead = 2 * PULSE * eta_f
    remainders.append([
        root_f / lead_f - (1 - 6 * eps_f),
        cool_f / lead_f - (1 - 6 * (eps_f - eta_f / 2)),
        heat_f / heat_lead - (1 - eta_f - 2 * eps_f),
        (heat_f + cool_f) / heat_lead - (1 - 2 * eps_f)])
    assert abs(cool_f / lead_f - 1) < 0.02
order_ratios = np.array(remainders[1]) / np.array(remainders[0])
assert np.all(np.abs(order_ratios - 0.25) < 0.03)
for factor in (1, 2, 4, 8):
    bound = branches(EA * factor)
    assert bound[2] < bound[1]


def simulate(flux, nodes=400, depth=0.0, exponent=0.0, fall=0.0):
    """Finite-volume heat flow in a wafer with an insulated back."""
    z = THICK * np.sinh(5 * np.linspace(0, 1, nodes)) / np.sinh(5)
    faces = np.concatenate(([0], (z[1:] + z[:-1]) / 2, [THICK]))
    volume, gap = np.diff(faces), np.diff(z)
    deposit = np.zeros(nodes)
    deposit[0] = 1.0
    if depth > 0:
        deposit = -np.diff(np.exp(-faces / depth))

    def rate(power, temp):
        middle = (temp[1:] + temp[:-1]) / 2
        flow = KAPPA * (1300.0 / middle)**exponent * np.diff(temp) / gap
        gain = power * deposit
        gain[:-1] += flow
        gain[1:] -= flow
        return gain / (RHOC * volume)

    def lamp_after(s):
        return flux * max(0.0, 1 - s / fall) if fall > 0 else 0.0

    options = dict(method="LSODA", rtol=1e-7, atol=1e-5, lband=1, uband=1)
    times = np.linspace(0, PULSE, 801)
    hot = solve_ivp(lambda q, y: rate(flux, y), (0, PULSE),
                    np.full(nodes, T0), t_eval=times, **options)
    r = np.linspace(0, np.sqrt(WINDOW), 1201)
    cold = solve_ivp(lambda q, y: rate(lamp_after(q), y), (0, r[-1]**2),
                     hot.y[:, -1], t_eval=r**2, **options)
    assert hot.success and cold.success
    return times, hot.y[0], r, cold.y[0]


def times_from(history):
    """Equivalent times after the peak and in total."""
    times, hot, r, cold = history
    top = int(np.argmax(cold))
    integrand = 2 * r * weight(cold)
    after = trapezoid(integrand[top:], r[top:])
    total = trapezoid(weight(hot), times) + trapezoid(integrand, r)
    return after, total


def matched(**options):
    """Adjust the flux until the true peak temperature equals TP."""
    flux = FLUX
    for _ in range(12):
        history = simulate(flux, **options)
        peak = max(history[1].max(), history[3].max())
        if abs(peak - TP) < 0.02:
            break
        flux *= DT / (peak - T0)
    assert abs(peak - TP) < 0.02
    return times_from(history)


theta, lead, root, cool, heat = branches(EA)
eps, eta = theta / TP, theta / DT
total = heat + cool

reference = simulate(FLUX)
_, _, r_grid, cold = reference
deviation = np.max(np.abs(cold - half_space(r_grid**2)))
assert deviation < 0.5
early = (r_grid**2 > 1e-5) & (r_grid**2 < 2.5e-4)
scaled = r_grid[early] / np.sqrt(PULSE)
B_numeric = np.polyfit(scaled, (cold[0] - cold[early]) / r_grid[early], 3)[-1]
assert abs(B_numeric / B - 1) < 0.01
pde_cool, pde_total = times_from(reference)
assert abs(pde_cool / cool - 1) < 0.01
assert abs(pde_total / total - 1) < 0.01
coarse_cool = times_from(simulate(FLUX, nodes=200))[0]
assert abs(coarse_cool / pde_cool - 1) < 0.01

DEPTH, FALL = 1e-6, 100e-6
vark_cool, vark_total = matched(exponent=1.0)
deep_cool, deep_total = matched(depth=DEPTH)
fall_cool, fall_total = matched(fall=FALL)
assert deep_cool > pde_cool and fall_cool > pde_cool

diffusivity = D0 * np.exp(-EA / (KB * TP))


def rms_nm(duration):
    return np.sqrt(2 * diffusivity * duration) * 1e7


plateau = T0 + FLUX * PULSE / (RHOC * THICK)
radiation = const.sigma * TP**4 / FLUX
DOPING, NI = 1e20, 3e19                # cm^-3; NI is rough at the peak
holes = DOPING / 2 + np.sqrt(DOPING**2 / 4 + NI**2)
field = 1 + DOPING / np.sqrt(DOPING**2 + 4 * NI**2)
enhancement = holes / NI * field
NV = 2 * (2 * np.pi * const.m_e * const.k * TP / const.h**2)**1.5 * 1e-6
SUPER = 10.0


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


US = 1e6
show("Base temperature T0", T0, "K")
show("Peak temperature Tp", TP, "K")
show("Pulse length", PULSE * 1e3, "ms")
show("Activation energy (rough)", EA, "eV")
show("Diffusion prefactor (rough)", D0, "cm2/s")
show("Thermal conductivity (rough)", KAPPA / 100, "W/(cm K)")
show("Heat capacity per volume (rough)", RHOC * 1e-6, "J/(cm3 K)")
show("Wafer thickness", THICK * 1e6, "um")
show("Absorbed flux", FLUX * 1e-7, "kW/cm2")
show("Absorbed fluence", FLUX * PULSE * 1e-4, "J/cm2")
show("B = (Tp-T0)/sqrt(pulse)", B * np.sqrt(1e-3), "K/ms^0.5")
show("B from heat equation", B_numeric * np.sqrt(1e-3), "K/ms^0.5")
show("Largest cooling-curve deviation", deviation, "K", ".2g")
show("theta = k Tp^2/Ea", theta, "K")
show("eps = theta/Tp", eps)
show("eta = theta/(Tp-T0)", eta)
show("Cooling time, leading formula", lead * US, "us")
show("Cooling time, pure root law", root * US, "us")
show("Cooling time, half-space", cool * US, "us")
show("Half-space first-order factor", 1 - 6 * (eps - eta / 2))
show("Half-space / leading", cool / lead)
show("Cooling window", WINDOW * 1e3, "ms")
show("Heating time, quadrature", heat * US, "us")
show("Heating time, first order", 2 * PULSE * eta * (1 - eta - 2 * eps) * US, "us")
show("Total time, quadrature", total * US, "us")
show("Total time, first order", 2 * PULSE * eta * (1 - 2 * eps) * US, "us")
show("Cooling share of total", 100 * cool / total, "%", ".3g")
print("Remainder ratios on doubling Ea (root, cool, heat, total):",
      " ".join(f"{v:.3f}" for v in order_ratios))
show("Cooling time, heat equation", pde_cool * US, "us")
show("Mesh shift, 200 to 400 nodes", (pde_cool - coarse_cool) * US, "us", ".2g")
show("Cooling time, conductivity ~ 1/T", vark_cool * US, "us")
show("Total time, conductivity ~ 1/T", vark_total * US, "us")
show("Assumed absorption depth", DEPTH * 1e6, "um")
show("Cooling time with this depth", deep_cool * US, "us")
show("Total time with this depth", deep_total * US, "us")
show("Assumed linear lamp fall time", FALL * US, "us")
show("Post-peak time with this fall", fall_cool * US, "us")
show("Total time with this fall", fall_total * US, "us")
show("Black-body loss / absorbed flux", 100 * radiation, "%", ".2g")
show("Wafer plateau after equalizing", plateau, "K")
show("Equivalent time per second there", weight(plateau) * US, "us", ".3g")
show("Temperature drop over 20 nm", FLUX / KAPPA * 20e-9, "K", ".2g")
show("Boron diffusivity at Tp", diffusivity, "cm2/s", ".3e")
show("Rms displacement, cooling only", rms_nm(cool), "nm", ".3g")
show("Rms displacement, whole flash", rms_nm(total), "nm", ".3g")
show("Assumed active boron density", DOPING, "cm^-3", ".1e")
show("Intrinsic density at Tp (rough)", NI, "cm^-3", ".1e")
show("Hole factor p/ni", holes / NI, "", ".3g")
show("Built-in field factor", field, "", ".3g")
show("Diffusion length with both factors (small ripple on uniform doping)", rms_nm(total * enhancement), "nm", ".3g")
show("p/Nv (free-electron mass)", holes / NV, "", ".2g")
show("Assumed interstitial supersaturation", SUPER)
show("Rms length with supersaturation only", rms_nm(total * SUPER), "nm", ".3g")
print("all tests passed")
```

Printed output:

```
Base temperature T0: 1000 K
Peak temperature Tp: 1600 K
Pulse length: 1 ms
Activation energy (rough): 3.5 eV
Diffusion prefactor (rough): 1 cm2/s
Thermal conductivity (rough): 0.25 W/(cm K)
Heat capacity per volume (rough): 2.2 J/(cm3 K)
Wafer thickness: 775 um
Absorbed flux: 12.47 kW/cm2
Absorbed fluence: 12.47 J/cm2
B = (Tp-T0)/sqrt(pulse): 600 K/ms^0.5
B from heat equation: 600.2 K/ms^0.5
Largest cooling-curve deviation: 0.026 K
theta = k Tp^2/Ea: 63.03 K
eps = theta/Tp: 0.03939
eta = theta/(Tp-T0): 0.105
Cooling time, leading formula: 22.07 us
Cooling time, pure root law: 17.84 us
Cooling time, half-space: 26.29 us
Half-space first-order factor: 1.079
Half-space / leading: 1.191
Cooling window: 5 ms
Heating time, quadrature: 177.4 us
Heating time, first order: 171.5 us
Total time, quadrature: 203.7 us
Total time, first order: 193.5 us
Cooling share of total: 12.9 %
Remainder ratios on doubling Ea (root, cool, heat, total): 0.251 0.249 0.251 0.250
Cooling time, heat equation: 26.29 us
Mesh shift, 200 to 400 nodes: 0.0063 us
Cooling time, conductivity ~ 1/T: 22.22 us
Total time, conductivity ~ 1/T: 182.4 us
Assumed absorption depth: 1 um
Cooling time with this depth: 28.18 us
Total time with this depth: 204.3 us
Assumed linear lamp fall time: 100 us
Post-peak time with this fall: 75.54 us
Total time with this fall: 254.8 us
Black-body loss / absorbed flux: 0.3 %
Wafer plateau after equalizing: 1073 K
Equivalent time per second there: 3.87 us
Temperature drop over 20 nm: 0.1 K
Boron diffusivity at Tp: 9.451e-12 cm2/s
Rms displacement, cooling only: 0.223 nm
Rms displacement, whole flash: 0.621 nm
Assumed active boron density: 1.0e+20 cm^-3
Intrinsic density at Tp (rough): 3.0e+19 cm^-3
Hole factor p/ni: 3.61
Built-in field factor: 1.86
Diffusion length with both factors (small ripple on uniform doping): 1.61 nm
p/Nv (free-electron mass): 0.35
Assumed interstitial supersaturation: 10
Rms length with supersaturation only: 1.96 nm
all tests passed
```
